# When grey radiative equilibrium exceeds the dry diatomic adiabatic gradient: test program

```python
"""
Result under test: in a grey two-stream atmosphere in radiative equilibrium,
with infrared optical depth tau = tau_s*(p/p_s)**n measured from the top,
    grad = d ln T / d ln p = (n/4) * D*tau / (1 + D*tau),   D = 3/2.
For n = 1 it stays below 1/4, hence below the dry diatomic adiabat 2/7.
For n = 2 it exceeds 2/7 where tau > 8/9.
Symbols: B = sigma*T^4 in units of the outgoing flux F; p pressure;
tau_s, p_s values at the ground; s fraction of sunlight absorbed in the air.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn

D = 1.5
AD = 2 / 7


def grad_formula(tau, n):
    return n / 4 * D * tau / (1 + D * tau)


def layer_stack(tau_s, count, heat):
    """Energy balance of isothermal grey layers (top first) over black ground."""
    t = np.exp(-D * tau_s / count)
    e = 1 - t
    i = np.arange(count)
    sep = np.abs(i[:, None] - i[None, :])
    m = np.zeros((count + 1, count + 1))
    m[:count, :count] = -e**2 * t**(sep - 1.0)
    m[i, i] = 2 * e
    to_ground = e * t**(count - 1.0 - i)
    m[:count, count] = -to_ground
    m[count, :count] = -to_ground
    m[count, count] = 1
    rhs = np.append(heat, 1 - np.sum(heat))
    sol = np.linalg.solve(m, rhs)
    return (i + 0.5) * tau_s / count, sol[:count], sol[count]


def log_gradient(tau, b, n):
    return np.gradient(np.log(b) / 4, np.log(tau) / n, edge_order=2)


def first_crossing(x, y, level):
    k = int(np.argmax(y > level))
    assert k > 0 and y[k] > level
    return x[k-1] + (level - y[k-1]) * (x[k] - x[k-1]) / (y[k] - y[k-1])


# Example inputs: rough Earth-like values
solar, albedo, tau_s, p_s = 1360.0, 0.30, 2.0, const.atm
molar_mass = 0.02897
Rs = const.R / molar_mass
flux = solar * (1 - albedo) / 4
Te = (flux / const.sigma)**0.25

# Profile, ground jump and gradients from layer energy balances
N = 500
tau, b, b_ground = layer_stack(tau_s, N, np.zeros(N))
profile_error = np.max(np.abs(b / (0.5 * (1 + D * tau)) - 1))
assert profile_error < 1e-4
assert abs(b_ground - 0.5 * (2 + D * tau_s)) < 1e-4
inner = tau > 0.1
for n in (1, 2):
    g_num = log_gradient(tau, b, n)
    assert np.max(np.abs(g_num - grad_formula(tau, n))[inner]) < 1e-3
assert np.max(log_gradient(tau, b, 1)) < 0.25
tau_cross = first_crossing(tau, log_gradient(tau, b, 2), AD)
assert abs(tau_cross - 8 / 9) < 1e-3
tau_thin, b_thin, _ = layer_stack(0.8, N, np.zeros(N))
assert np.max(log_gradient(tau_thin, b_thin, 2)) < AD
tau_deep, b_deep, _ = layer_stack(40.0, 1000, np.zeros(1000))
deep1 = np.max(log_gradient(tau_deep, b_deep, 1))
deep2 = np.max(log_gradient(tau_deep, b_deep, 2))
assert 0.24 < deep1 < 0.25 and 0.48 < deep2 < 0.50


# Parcel lifted by 2 percent in pressure, using only the first law
def lift_parcel(T, p, ratio=0.98, steps=200):
    ps = np.linspace(p, p * ratio, steps + 1)
    for p1, p2 in zip(ps[:-1], ps[1:]):
        pm = (p1 + p2) / 2
        T *= (2.5 + pm / p1) / (2.5 + pm / p2)
    return T


assert abs(lift_parcel(1.0, 1.0) - 0.98**AD) < 1e-8


def parcel_excess(x, n):
    """Parcel minus surroundings after lifting; x = p/p_s."""
    def env(y):
        return np.interp(tau_s * y**n, tau, b)**0.25
    return lift_parcel(env(x), x) - env(0.98 * x)


x_cross = np.sqrt(8 / 9 / tau_s)
assert parcel_excess(x_cross + 0.1, 2) > 0 > parcel_excess(x_cross - 0.1, 2)
assert all(parcel_excess(x, 1) < 0 for x in (0.2, 0.5, 0.8, 0.99))


# A pressure-broadened line wing gives optical depth proportional to p^2
# for a well-mixed absorber if line width and strength do not vary with T
def wing_depth(p):
    return quad(lambda q: 0.01 * q / (1 + (0.01 * q)**2), 0, p)[0]


wing_power = np.log(wing_depth(1.0) / wing_depth(0.5)) / np.log(2)
assert abs(wing_power - 2) < 1e-3


# Opacity proportional to p/T: deep gradient 2/5
def depth_rate(x, y):
    return 2 * tau_s * x / (0.5 * (1 + D * y))**0.25


run = solve_ivp(depth_rate, (0, 100), [0.0], rtol=1e-9, atol=1e-9)
y_end = run.y[0, -1]
grad_pT = 100 * D * depth_rate(100, y_end) / (4 * (1 + D * y_end))
assert abs(grad_pT - 0.4) < 1e-3

# Sunlight absorbed uniformly in mass within the air
s = 0.30
edges = np.linspace(0, 1, N + 1)
heated = {}
for n in (1, 2):
    heat = s * np.diff(edges**(1 / n))
    _, bh, _ = layer_stack(tau_s, N, heat)
    x = (tau / tau_s)**(1 / n)
    integral = tau - s * tau * x * n / (n + 1)
    slope = -s * x / (n * tau)
    bf = 0.5 * (1 + D * integral) - slope / (2 * D)
    assert np.max(np.abs(bh / bf - 1)[inner]) < 1e-3
    heated[n] = log_gradient(tau, bh, n)
assert np.max(heated[1]) < 0.25
assert heated[2][-1] > AD
heated_cross = np.sqrt(first_crossing(tau, heated[2], AD) / tau_s)

# Exact angular transfer: integral equation, mesh refined at both ends
m = 300
half = tau_s / 2 * (np.arange(m + 1) / m)**3
edge = np.concatenate([half, tau_s - half[-2::-1]])
mid = (edge[1:] + edge[:-1]) / 2
e2 = expn(2, np.abs(edge[None, :] - mid[:, None]))
kernel = 0.5 * np.abs(e2[:, 1:] - e2[:, :-1])
j = np.arange(2 * m)
kernel[j, j] = 0.5 * (2 - e2[j, j] - e2[j, j + 1])
source = np.linalg.solve(np.eye(2 * m) - kernel,
                         0.5 * expn(2, tau_s - mid))


def net_flux(y):
    e3 = expn(3, np.abs(edge - y))
    return 2 * np.sum((e3[:-1] - e3[1:]) * source) + 2 * expn(3, tau_s - y)


flux_exact = net_flux(0.0)
for y in (edge[150], edge[300], edge[400]):
    assert abs(net_flux(y) / flux_exact - 1) < 1e-3
between = (mid[1:] + mid[:-1]) / 2
g_exact = np.diff(np.log(source)) / np.diff(np.log(mid)) / 4
cross_exact1 = first_crossing(between, g_exact, AD)
cross_exact2 = first_crossing(between, 2 * g_exact, AD)
skin = tau_s - cross_exact1
assert 0 < skin < 0.1
source_slope = np.diff(source) / np.diff(mid)
log_dist = np.log((tau_s - between)[::-1])
near = np.interp(np.log([1e-4, 1e-3]), log_dist, source_slope[::-1])
growth = 0.5 * (1 - source[-1]) * np.log(10)
assert abs((near[0] - near[1]) / growth - 1) < 0.1


# Heat capacity of N2 from rotational and vibrational level sums
# (rough level constants 2.9 K and 3390 K; nuclear-spin weights omitted)
def variance(levels, weights, T):
    w = weights * np.exp(-levels / T)
    w = w / w.sum()
    mean = np.sum(w * levels)
    return np.sum(w * (levels - mean)**2) / T**2


def cp_over_R(T):
    J = np.arange(201)
    v = np.arange(60)
    return (2.5 + variance(2.9 * J * (J + 1), 2 * J + 1, T)
            + variance(3390.0 * v, np.ones(60), T))


T_air = Te * (0.5 * (1 + D * tau_s))**0.25
T_ground = Te * (0.5 * (2 + D * tau_s))**0.25
ad_n2 = 1 / cp_over_R(T_air)
assert abs(ad_n2 - AD) < 1e-3
T_vib = brentq(lambda T: cp_over_R(T) - 4, 400, 2500)

# Saturated adiabat at the lowest air level (rough latent heat)
L, Rv, cp = 2.5e6, const.R / 0.01802, 3.5 * Rs


def saturation(T, p):
    e = 611.0 * np.exp(L / Rv * (1 / 273.16 - 1 / T))
    return Rs / Rv * e / p


q = saturation(T_air, p_s)
moist = (1 + L*q/(Rs*T_air)) / (cp/Rs + L**2*q/(Rs*Rv*T_air**2))
step = -1e-3


def moist_balance(T2):
    dq = saturation(T2, p_s * np.exp(step)) - q
    return cp*np.log(T2/T_air) - Rs*step + 2*L*dq/(T_air + T2)


T_up = brentq(moist_balance, T_air - 1, T_air + 1, xtol=1e-11)
assert abs(np.log(T_up / T_air) / step / moist - 1) < 5e-3
g1, g2 = grad_formula(tau_s, 1), grad_formula(tau_s, 2)
assert g1 > moist

# Heights from hydrostatic balance
to_lapse = 1000 * const.g / Rs
thickness = quad(lambda x: Rs * Te / const.g / x
                 * (0.5 * (1 + D * tau_s * x**2))**0.25, x_cross, 1)[0]
skin_m = -Rs * T_air / const.g * np.log(1 - skin / tau_s)

print(f"Solar irradiance (rough): {solar:.0f} W/m2")
print(f"Albedo (rough): {albedo:.2f}")
print(f"Grey optical depth at ground (rough): {tau_s:.1f}")
print(f"Surface pressure: {p_s/100:.2f} hPa")
print(f"Molar mass of air: {1000*molar_mass:.2f} g/mol")
print(f"Gravity: {const.g:.3f} m/s2")
print(f"Specific gas constant of air: {Rs:.1f} J/(kg K)")
print(f"Outgoing flux: {flux:.1f} W/m2")
print(f"Emission temperature: {Te:.1f} K")
print(f"Top air temperature: {Te*0.5**0.25:.1f} K")
print(f"Lowest air temperature: {T_air:.1f} K")
print(f"Ground temperature: {T_ground:.1f} K")
print(f"Temperature jump at ground: {T_ground-T_air:.1f} K")
print(f"Layer model, largest relative error of B: {profile_error:.1e}")
print(f"Dry diatomic adiabatic gradient: {AD:.4f}")
print(f"Gradient at ground, n=1: {g1:.4f}")
print(f"Gradient at ground, n=2: {g2:.4f}")
print(f"Dry adiabatic lapse rate: {AD*to_lapse:.2f} K/km")
print(f"Lapse rate at ground, n=1: {g1*to_lapse:.2f} K/km")
print(f"Lapse rate at ground, n=2: {g2*to_lapse:.2f} K/km")
print(f"Layer model, largest gradient, depth 40, n=1: {deep1:.4f}")
print(f"Layer model, largest gradient, depth 40, n=2: {deep2:.4f}")
print(f"Layer model, threshold optical depth, n=2: {tau_cross:.4f}")
print(f"Threshold optical depth, formula 8/9: {8/9:.4f}")
print(f"Threshold pressure, n=2: {x_cross*p_s/100:.1f} hPa")
print(f"Threshold pressure / surface pressure: {x_cross:.4f}")
print(f"Thickness of unstable layer, n=2: {thickness/1000:.2f} km")
print(f"Line-wing optical depth, power of p: {wing_power:.4f}")
print(f"Deep gradient for opacity ~ p/T: {grad_pT:.4f}")
print(f"Sunlight fraction absorbed in air (rough): {s:.2f}")
print(f"With it, largest gradient, n=1: {np.max(heated[1]):.4f}")
print(f"With it, gradient at ground, n=2: {heated[2][-1]:.4f}")
print(f"With it, threshold p/p_s, n=2: {heated_cross:.3f}")
print(f"Exact transfer, flux / ground emission: {flux_exact:.4f}")
print(f"Two-stream, flux / ground emission: {1/b_ground:.4f}")
print(f"Exact transfer, threshold depth, n=2: {cross_exact2:.3f}")
print(f"Exact transfer, unstable skin depth, n=1: {skin:.4f}")
print(f"Skin thickness at two-stream air temperature, n=1: {skin_m:.0f} m")
print(f"N2 adiabatic gradient at lowest air level: {ad_n2:.4f}")
print(f"N2 temperature where adiabat is 1/4: {T_vib:.0f} K")
print(f"Latent heat of water (rough): {L/1e6:.1f} MJ/kg")
print(f"Saturation vapour mass ratio: {1000*q:.1f} g/kg")
print(f"Saturated adiabatic gradient there: {moist:.4f}")
print(f"Saturated adiabatic lapse rate there: {moist*to_lapse:.2f} K/km")
print("OK")
```

It prints:

```
Solar irradiance (rough): 1360 W/m2
Albedo (rough): 0.30
Grey optical depth at ground (rough): 2.0
Surface pressure: 1013.25 hPa
Molar mass of air: 28.97 g/mol
Gravity: 9.807 m/s2
Specific gas constant of air: 287.0 J/(kg K)
Outgoing flux: 238.0 W/m2
Emission temperature: 254.5 K
Top air temperature: 214.0 K
Lowest air temperature: 302.7 K
Ground temperature: 320.1 K
Temperature jump at ground: 17.4 K
Layer model, largest relative error of B: 2.2e-06
Dry diatomic adiabatic gradient: 0.2857
Gradient at ground, n=1: 0.1875
Gradient at ground, n=2: 0.3750
Dry adiabatic lapse rate: 9.76 K/km
Lapse rate at ground, n=1: 6.41 K/km
Lapse rate at ground, n=2: 12.81 K/km
Layer model, largest gradient, depth 40, n=1: 0.2459
Layer model, largest gradient, depth 40, n=2: 0.4918
Layer model, threshold optical depth, n=2: 0.8889
Threshold optical depth, formula 8/9: 0.8889
Threshold pressure, n=2: 675.5 hPa
Threshold pressure / surface pressure: 0.6667
Thickness of unstable layer, n=2: 3.35 km
Line-wing optical depth, power of p: 1.9999
Deep gradient for opacity ~ p/T: 0.4000
Sunlight fraction absorbed in air (rough): 0.30
With it, largest gradient, n=1: 0.1438
With it, gradient at ground, n=2: 0.3007
With it, threshold p/p_s, n=2: 0.896
Exact transfer, flux / ground emission: 0.3901
Two-stream, flux / ground emission: 0.4000
Exact transfer, threshold depth, n=2: 0.852
Exact transfer, unstable skin depth, n=1: 0.0222
Skin thickness at two-stream air temperature, n=1: 99 m
N2 adiabatic gradient at lowest air level: 0.2856
N2 temperature where adiabat is 1/4: 1136 K
Latent heat of water (rough): 2.5 MJ/kg
Saturation vapour mass ratio: 26.0 g/kg
Saturated adiabatic gradient there: 0.1035
Saturated adiabatic lapse rate there: 3.54 K/km
OK
```
